Transit-Time Response of Electrons Crossing a Depleted Silicon Layer

**Problem**

A nickel-silicide contact lies on a lightly doped n-type silicon layer of thickness W = 100 nm, followed by heavily doped n+ silicon. Reverse bias depletes the whole layer. Light makes the silicide inject electrons at x = 0; they drift at v = 1×10⁷ cm/s and leave at the n+ edge, x = W. The injected current has a small modulation at angular frequency ω = 2πf.

Use Ramo's theorem to find the transit factor F(ω), the ratio of the modulation of the current in the external wire to that of the injected current. At what frequency does the power delivered to a small fixed load fall to half its low-frequency value, the injected modulation being held fixed?

Assume that all electrons have the same constant speed, that none is lost, and that the voltage across the layer is constant. The contact and the n+ edge are fixed, parallel equipotentials, wide compared with W. Phasors use the time factor exp(+jωt). Currents are counted positive when they carry charge of the carriers' sign from the contact towards the n+ side.

**A tempting solution**

By Ramo's theorem a carrier of charge q contributes qv/W to the external current while it is in flight. If the charge in flight is Q, then

I_ext = Qv/W = Q/τ,  τ = W/v.

Charge in flight increases by injection and decreases by collection:

dQ/dt = I_inj − I_out.

The current that leaves the layer is the current in the wire, so I_out = I_ext = Q/τ. Hence

dQ/dt = I_inj − Q/τ.

For the modulated parts this gives (jω + 1/τ)Q = I_inj, and therefore

F = I_ext/I_inj = 1/(1 + jωτ).

Half power occurs at ωτ = 1. With τ = (1×10⁻⁵ cm)/(1×10⁷ cm/s) = 1 ps,

f = 1/(2πτ) = 159 GHz.

**Where it fails**

The first two equations are right. The fault is the replacement of I_out by I_ext. I_out is the rate at which carriers arrive at x = W. The wire current also responds to carriers still on their way, through the changing field at the electrodes. The two currents agree in the steady state, which makes the replacement look harmless, but they differ when the injection varies.

A sudden start shows the contradiction. Let a constant injected current I₀ begin at t = 0. Until t = τ no carrier has reached the n+ edge, so I_out = 0. The tempting equation nevertheless removes carriers at the rate Q/τ from the first instant. It describes carriers with a constant chance per unit time of leaving, whatever their position, whereas these carriers all leave at age τ.

The correct collection law is a pure delay:

I_out(t) = I_inj(t − τ).

**The induced current**

The value qv/W was used above without proof. To derive it, compare two electrostatic problems in the same layer, of permittivity ε.

In problem A, the real one, the charge density ρ consists of the fixed dopants ρ_d and a carrier q at position x. The contact is at potential V₁ and the n+ edge at V₂. In problem B there is no charge in the layer, the contact is at potential U and the n+ edge is at zero. Write φ_B = Uψ, where ψ is dimensionless.

Green's identity for the volume of the layer is

∫(φ_A∇²φ_B − φ_B∇²φ_A) dV = ∮(φ_A ∂φ_B/∂n − φ_B ∂φ_A/∂n) dS,

with n pointing out of the layer. On the left, ∇²φ_B = 0 and ∇²φ_A = −ρ/ε, which leaves (U/ε)∫ψρ dV. On the right, the field pointing from an electrode into the layer is +∂φ/∂n, and by Gauss's law it equals the surface charge density divided by ε. The side faces are neglected because the electrodes are wide. In problem B the electrode charges are CU and −CU, where C is the capacitance. Multiplying by ε gives

U∫ψρ dV = V₁CU − V₂CU − UQ₁,

where Q₁ is the charge on the contact in problem A. Solving for Q₁ and separating the carrier from the dopants,

Q₁ = −qψ(x) − ∫ψρ_d dV + C(V₁ − V₂).

Between parallel plates ψ satisfies d²ψ/dx² = 0 with ψ(0) = 1 and ψ(W) = 0, so ψ = 1 − x/W. The dopants and the constant bias contribute constants. The wire must supply every change of Q₁ during the flight:

i = dQ₁/dt = −q dψ/dt = (q/W) dx/dt = qv/W.

Just after emission the contact carries the induced charge −q; when the carrier reaches the far side this has become zero. The wire has then delivered −(−q) = q. The same follows from the pulse area, (qv/W)(W/v) = q. For one electron the current has magnitude 160.2 nA and lasts 1 ps. It flows throughout the flight, with no separate burst on arrival.

Two numerical tests support the induced-charge law. For a point charge at x/W = 0.2, 0.5 and 0.8, summing image charges and integrating over the contact reproduces −q(1 − x/W) with a largest error of 1.6×10⁻⁶ q. In a solution of Poisson's equation that includes the dopants and the bias, moving a charged sheet from W/4 to 3W/4 changes the contact charge by 0.500000 of the sheet's charge, as the law requires.

**The transit factor**

With the correct collection law, charge conservation reads

dQ/dt = I_inj(t) − I_inj(t − τ).

For the modulated parts, a delay τ multiplies a phasor by exp(−jωτ). Thus

jωQ = I_inj[1 − exp(−jωτ)].

Dividing by jω and using I_ext = Q/τ gives

F(ω) = [1 − exp(−jωτ)]/(jωτ).

To separate magnitude and phase, take out half of the delay:

1 − exp(−jωτ) = exp(−jωτ/2)[exp(jωτ/2) − exp(−jωτ/2)]
= 2j exp(−jωτ/2) sin(ωτ/2).

The factor j cancels, and 2/(ωτ) = 1/(ωτ/2), so

F(ω) = exp(−jωτ/2) · sin(ωτ/2)/(ωτ/2).

The same result follows from adding pulses. A carrier launched a time s ago contributes if 0 < s < τ, so the external current is the average of the injected current over the preceding time τ:

I_ext(t) = (1/τ)∫₀^τ I_inj(t − s) ds.

Inserting exp(jωt) gives F = (1/τ)∫₀^τ exp(−jωs) ds, which is the first form above. The tempting solution corresponds instead to the exponential pulse exp(−s/τ)/τ, which has the same area but a long tail.

**The half-power frequency**

The power in a fixed resistive load is proportional to |I_ext|². With x_h denoting the value of ωτ/2 at half power, the condition |F|² = 1/2 becomes

sin(x_h)/x_h = 1/√2.

The derivative of sin(x)/x is (x cos x − sin x)/x². Its numerator is zero at x = 0 and has derivative −x sin x, which is negative for 0 < x < π. The ratio therefore falls steadily from 1 to 0 on this interval and crosses 1/√2 once. For x > π its magnitude is below 1/π, about 0.32, so there is no later crossing.

The root is x_h = 1.39156. As a check, sin(1.39156) = 0.98398, and 0.98398/1.39156 = 0.7071. Since ωτ/2 = πfτ,

f = x_h/(πτ) = 0.44295/τ = 0.44295/(1 ps) ≈ 443 GHz.

This is the ideal half-power frequency. The tempting value is too low by the factor 2x_h, about 2.8.

A direct count tests the transform. Discrete carriers, on average 20 000 per period, were launched at a rate proportional to 1 + 0.5 cos(ωt) at this frequency, each contributing qv/W for a time τ. The modulation of the summed current gave |F|² = 0.5000 and a phase of −79.73°. The formula gives the phase −x_h, which is also −79.73°. The mean external current equalled the mean injected current to the four decimals shown, 1.0000.

**What sets the roll-off**

At low frequency the loss of power depends on the width of the current pulse, not on its mean delay. Let m₁ and m₂ be the averages of s and s² over a pulse of unit area. Expanding exp(−jωs) to second order,

F ≈ 1 − jωm₁ − ω²m₂/2.

Squaring the real and imaginary parts and keeping terms up to ω²,

|F|² ≈ 1 − ω²m₂ + ω²m₁² = 1 − ω²(m₂ − m₁²).

The bracket is the variance of the pulse. For the rectangular pulse m₁ = τ/2 and m₂ = τ²/3, so the variance is τ²/3 − τ²/4 = τ²/12. For the exponential pulse m₁ = τ and m₂ = 2τ², so the variance is τ². The initial loss in the tempting solution is thus twelve times too large. A pure delay has zero variance and loses no power at all.

At high frequency |F| ≤ 2/(ωτ), because |sin| ≤ 1. The first zero lies at f = 1/τ = 1000 GHz. There each transit lasts one full modulation period, so the number of carriers in flight is constant although both injection and collection oscillate.

**A second case: carriers that also diffuse**

A single speed is a strong assumption for so thin a layer. With diffusivity D, an initially sharp group spreads in one transit by about √(2Dτ). For D = 10 cm²/s, an assumed rough value for hot electrons in silicon (the diffusivity along the field falls as the field rises and may be lower here), this is 44.7 nm, nearly half the layer.

Let J(x) be the phasor of the carrier flux and n(x) that of the density. Then

J = vn − D dn/dx,  dJ/dx = −jωn.

The second equation gives n = −(dJ/dx)/(jω). Inserting this in the first and multiplying by jω yields

D d²J/dx² − v dJ/dx − jωJ = 0.

A trial solution exp(kx) requires Dk² − vk − jω = 0, so

k₁ = [v − √(v² + 4jωD)]/(2D),  k₂ = [v + √(v² + 4jωD)]/(2D).

Prescribe the net flux J(0) = J₀, that is, emission less any return to the silicide, and let the n+ edge collect every arriving carrier, n(W) = 0. The second condition means dJ/dx = 0 at W. Writing J = A exp(k₁x) + B exp(k₂x), the conditions are

A + B = J₀,
k₁A exp(k₁W) + k₂B exp(k₂W) = 0.

The second gives B = −rA with r = (k₁/k₂)exp[(k₁ − k₂)W], and the first then gives A = J₀/(1 − r).

Ramo's theorem weights the carrier current equally at every position, so F is the average of J/J₀ over the layer:

F_D = {[exp(k₁W) − 1]/k₁ − r[exp(k₂W) − 1]/k₂}/[W(1 − r)].

When D tends to zero, the square root is approximately v + 2jωD/v. Then k₁ → −jω/v, k₂ → v/D and r → 0. The term with r also vanishes, since r exp(k₂W)/k₂ = k₁exp(k₁W)/k₂² → 0, and F_D returns to F.

With D = 10 cm²/s and all else unchanged, the half-power frequency is about 350 GHz, some 22 % below the ideal value. A separate finite-volume solution with 4000 cells agreed with F_D to within 0.001 at 100, 400 and 800 GHz. This tests the mathematics, not the use of a constant D on a picosecond scale, which remains an approximation. The result also applies to a fixed net flux; if the emitted flux is fixed instead and electrons return to the silicide at a rate proportional to n(0), the half-power frequency rises from about 346 GHz for no return towards 383 GHz for very fast return, a fall of 13 % instead of 22 %.

**The device behind the numbers**

The example takes rough typical values: a barrier of 0.65 eV, a layer doping N = 1×10¹⁶ cm⁻³, an n+ doping of 1×10¹⁹ cm⁻³ and 300 K. A reverse bias of 0.85 V is chosen. With the n+ Fermi level placed at the conduction-band edge, the potential drop is 0.65 + 0.85 = 1.50 V. Full depletion needs qNW²/(2ε) = 0.077 V, with q here the elementary charge, so the layer is well depleted. The field falls only from 0.1577 MV/cm at the contact to 0.1423 MV/cm at the n+ edge. In a contact to much more heavily doped silicon the depletion layer is far thinner, and these numbers do not apply. In a partly depleted layer the field falls towards zero at the depletion edge, and a constant saturated speed is no longer a good assumption.

For a speed that varies along the path, let t(x) be the time needed to reach x. The carrier current there is delayed by t(x), and its spatial average gives

F = (1/W)∫₀^W exp[−jωt(x)] dx.

The following shifts are relative to 443 GHz, each with one change made alone and without diffusion.

- Velocity overshoot: with the rough model v(t) = v[1 + exp(−t/(0.10 ps))], electrons start at 2×10⁷ cm/s and cross in 0.900 ps. The result is 473 GHz, a rise of 6.8 %. The shorter transit alone would give 0.443/(0.900 ps) = 492 GHz; the difference arises because the pulse is no longer rectangular.
- Finite mobility: with μ = 1200 cm²/Vs, field E and the empirical law μE/[1 + (μE/v)^b]^(1/b), with b about 1.1, the speed stays slightly below saturation. The result is 427 GHz, a fall of about 4 %.
- Temperature: if the saturated speed varies as 1/[1 + 0.8 exp(T/600 K)], an empirical law, warming to 400 K gives 402 GHz, a fall of 9.4 %.

With the parameters chosen here diffusion gives the largest shift, but this ranking rests on those choices. An overshoot decay time of 0.3 ps instead of 0.10 ps gives 605 GHz, a rise of 37 %, and D = 5 cm²/s gives 373 GHz, a fall of only 16 %. Overshoot and diffusion act in opposite directions and may largely cancel, so the sign of the net shift is not settled by these estimates. The shifts should not be added: overshoot and diffusion both depend on how electrons scatter during the same picosecond, and their parameters are rough. Within these models 443 GHz is a reference for ideal drift, and a real layer may depart from it by tens of per cent.

The load adds its own limit. If the voltage varies, the term C(V₁ − V₂) in Q₁ adds a capacitive current. For a load R the voltage change is −RI_ext, so

I_ext = F I_inj − jωRC I_ext,
I_ext = F I_inj/(1 + jωRC),

provided the voltage change is too small to alter the carrier speed. For an area of 1 µm² and R = 50 Ω, C = 1.036 fF and 1/(2πRC) = 3073 GHz, well above the transit limit. At fixed W and R this frequency varies inversely with area and reaches 443 GHz at 6.94 µm². There the load halves the power that the transit has already halved, leaving one quarter at 443 GHz. Contact resistance, which is not included, would lower the limit further.

The remaining effects are small for these numbers. For an abrupt doping step, the electron density at the n+ edge falls by a factor e over roughly a Debye length, 1.3 nm, so the effective position of the edge is uncertain by about 1 % of W. A thin tail of electrons extends about 10 nm into the layer before it drops to the layer doping, and a graded step would blur the edge further. With a rough mobility of 100 cm²/Vs in the n+ silicon, its dielectric relaxation time (permittivity divided by conductivity) is about 6.5 fs, so ω times this time, the ratio of displacement to conduction current, is 0.018 at 443 GHz, which supports treating the edge as an electrode. The scattering time implied by this mobility, about 15 fs for a mass of 0.26 electron masses, is longer, so 6.5 fs is not an actual decay time; the ratio still holds because ω times 15 fs is only 0.04. At 1×10³ A/cm² the mobile charge changes the difference in field between the two edges of the layer by about 0.001 MV/cm, under 1 % of the field itself. An empirical ionization rate, about 7.0×10⁵ cm⁻¹ exp[−(1.2 MV/cm)/E], taken at the contact field over the whole width, gives about 0.003 ionizations per crossing. This is an upper estimate, since the local law ignores that an electron gains at most 1.5 eV in the whole layer. For a triangular barrier and a mass of 0.19 electron masses (the transverse mass, the lightest in silicon; other directions give a smaller probability), the tunnelling probability at the Fermi level is of order exp(−99). Electrons thermally excited to just below the barrier top tunnel far more readily. This tunnelling and the image-force lowering of the barrier, 0.044 eV, mainly affect how many electrons are injected, not the transit factor of those that cross.

Trapping changes the pulse in a way that Ramo's theorem makes plain. A carrier caught at x has delivered only the charge qx/W; the rest, q(1 − x/W), flows after its release. With 1×10¹⁵ traps per cm³ and a capture cross-section of 1×10⁻¹⁵ cm², both rough, their product with W is 1×10⁻⁵. This would be the fraction caught in one crossing if electrons flew straight across. Their random motion lengthens the path and can raise the fraction several times, but it stays far below 1 %. At that level trapping has a negligible effect on the response near 443 GHz. It could still matter at low frequency, where slowly released charge can build up over many transits and alter the field, which this calculation holds fixed.

Values computed for the example and the checks

```
Width: 100 nm; speed: 1.0e+07 cm/s
Transit time: 1.000 ps
Current per carrier in flight: 160.2 nA
Image-charge test, largest error: 1.6e-06 of q
Sheet moved W/2, charge fraction: 0.500000
Half-power root x_h: 1.39156 rad
f*tau at half power: 0.44295
Half-power frequency: 442.95 GHz
Phase of F there: -79.73 deg
Counted carriers, |F|^2: 0.5000
Counted carriers, phase: -79.73 deg
Counted mean current / injected: 1.0000
Single-pole estimate 1/(2 pi tau): 159.2 GHz
First zero of F, 1/tau: 1000 GHz
Barrier: 0.65 eV; reverse bias: 0.85 V
Layer doping: 1e+16 cm^-3; n+: 1e+19 cm^-3
Potential drop: 1.50 V
Drop needed to deplete layer: 0.077 V
Field at contact: 0.1577 MV/cm
Field at n+ edge: 0.1423 MV/cm
Hot-electron diffusivity: 10 cm2/s
Diffusive spread in one transit: 44.7 nm
With diffusion: 346.5 GHz (-21.8 %)
Overshoot: initial speed 2.0e+07 cm/s
Overshoot decay time: 0.10 ps
Overshoot transit time: 0.900 ps
With overshoot: 473.3 GHz (+6.8 %)
Low-field mobility: 1200 cm2/Vs
With finite mobility: 427.4 GHz (-3.5 %)
At 400 K: 401.5 GHz (-9.4 %)
Area: 1 um2; load: 50 ohm
Capacitance: 1.036 fF
RC half-power frequency: 3073 GHz
Area where RC equals transit limit: 6.94 um2
Extra depletion in n+: 0.92 nm
n+ dielectric relaxation time: 6.47 fs
omega * relaxation time: 0.0180
Current density: 1e+03 A/cm2
Field change by mobile charge: 0.00097 MV/cm
Ionizations per crossing (bound): 0.0029
Tunnelling exponent at contact: 99
Image-force barrier lowering: 0.044 eV
Trap density: 1e+15 cm^-3
Trap cross-section: 1e-15 cm2
Fraction trapped per crossing: 1.0e-05
```
